# Separating Steady Conduction from Absorption with an Aligned Discharge Current: test program

```python
"""
Result under test: for linear absorption, the charging current at time t plus
the signed discharge current at the same time t after short circuit equals
    steady conduction + absorption current at (t + charging time).
The absorption current after a voltage step is I1 * (t / 1 s)**(-n).

Independent road: the power law is built from many polarization branches,
    dp/dt = speed * rate * (p_equilibrium - p),
integrated in time by a Radau IIA scheme through charging and discharging.
Currents are in pA, charges in pC, times in s, voltages in V.
Material parameters are illustrative values for a polymer film; the assumed
absorption is several times stronger than is usual for polyester (PET) film.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma

# Inputs (SI units unless the name says otherwise)
thickness = 25e-6
area = 10e-4
eps_rel = 3.2
sigma = 1e-16
voltage = 100.0
temperature = 298.15
n = 0.8
absorption_strength = 0.002      # absorption current at 1 s over C*V, in 1/s
t_charge = 3600.0
t_read = 600.0
delay = 10.0
target_error = 0.05

eps = eps_rel * const.epsilon_0
capacitance = eps * area / thickness
field = voltage / thickness
conductance_pA = sigma * area / thickness * 1e12
steady = conductance_pA * voltage
I1 = absorption_strength * capacitance * voltage * 1e12


def absorption(t):
    """Power-law absorption current in pA."""
    return I1 * t ** (-n)


# Branches whose summed exponential decays give the power law
log_step = 0.5
rates = np.exp(np.arange(np.log(1e-13), np.log(5.0), log_step))
amplitudes = I1 / voltage * rates ** n * log_step / gamma(n)


def integrate(times, volts, p, k=rates, amp=amplitudes, speed=1.0):
    """Integrate the branches at fixed voltage; return currents and state."""
    p_eq = amp * volts / k
    elapsed, currents = 0.0, {}
    for target in times:
        while elapsed < target:
            h = min(max(0.01, 0.02 * elapsed), target - elapsed)
            z = -speed * k * h
            growth = (1 + 2 * z / 5 + z**2 / 20) / (
                1 - 3 * z / 5 + 3 * z**2 / 20 - z**3 / 60)
            p = p_eq + growth * (p - p_eq)
            elapsed += h
        currents[target] = (conductance_pA * volts
                            + np.sum(speed * k * (p_eq - p)))
    return currents, p


def close(a, b, rel=1e-5):
    return abs(a - b) <= rel * abs(b)


empty = np.zeros_like(rates)
reads = [60.0, t_read, t_charge]
long_times = reads + [t_charge + t for t in reads] + [t_read + 4 * t_charge]
long_charge, _ = integrate(long_times, voltage, empty)
charge, state = integrate(reads, voltage, empty)
later = [t_read + j * t_charge for j in (1, 2, 3)]
discharge_times = sorted(reads + [60.0 + delay, t_read + delay] + later)
discharge, _ = integrate(discharge_times, 0.0, state)

# Branch model reproduces the power law; aligned sum obeys the identity
total = {}
for t in reads:
    assert close(charge[t], steady + absorption(t))
    total[t] = charge[t] + discharge[t]
    assert close(total[t], long_charge[t_charge + t])
    assert close(total[t], steady + absorption(t + t_charge))
left_fraction = (total[t_read] - steady) / (charge[t_read] - steady)
assert close(left_fraction, (1 + t_charge / t_read) ** (-n), 1e-4)

# Late reading of the discharge
late = {}
for t in (60.0, t_read):
    late[t] = charge[t] + discharge[t + delay]
    formula = (steady + absorption(t + delay + t_charge)
               + absorption(t) - absorption(t + delay))
    assert close(late[t], formula)

# Charging time needed for the target error, tested by a fresh experiment
t_needed = (I1 / (target_error * steady)) ** (1 / n) - t_read
c_need, s_need = integrate([t_read, t_needed], voltage, empty)
d_need, _ = integrate([t_read], 0.0, s_need)
error_needed = (c_need[t_read] + d_need[t_read]) / steady - 1
assert close(error_needed, target_error, 1e-4)

# One relaxation time with the same absorption current at the reading time
tau = 1800.0
k_one = np.array([1 / tau])
a_one = np.array([absorption(t_read) * np.exp(t_read / tau) / voltage])
c_one, s_one = integrate([t_read, t_charge], voltage, np.zeros(1), k_one, a_one)
d_one, _ = integrate([t_read], 0.0, s_one, k_one, a_one)
left_one = (c_one[t_read] + d_one[t_read] - steady) / (c_one[t_read] - steady)
assert close(left_one, np.exp(-t_charge / tau))
t_needed_one = tau * np.log(absorption(t_read) / (target_error * steady))
c_chk, s_chk = integrate([t_read, t_needed_one], voltage, np.zeros(1),
                         k_one, a_one)
d_chk, _ = integrate([t_read], 0.0, s_chk, k_one, a_one)
assert close((c_chk[t_read] + d_chk[t_read]) / steady - 1, target_error, 1e-4)

# Adding later discharge readings equals waiting for the total elapsed time
repeated = total[t_read] + sum(discharge[t] for t in later)
assert close(repeated, long_charge[t_read + 4 * t_charge])


def fit_and_correct(discharge_data, aligned_sum):
    """Fit a power law to two discharge readings and remove its tail."""
    first, last = reads[0], reads[-1]

    def shape(t, power):
        return t ** (-power) - (t + t_charge) ** (-power)

    ratio = discharge_data[first] / discharge_data[last]
    power = brentq(lambda q: shape(first, q) / shape(last, q) - ratio, 0.2, 1.8)
    strength = -discharge_data[first] / shape(first, power)
    tail = strength * (t_read + t_charge) ** (-power)
    return power, strength, aligned_sum - tail


n_fit, I1_fit, corrected = fit_and_correct(discharge, total[t_read])
assert close(n_fit, n, 1e-4) and close(corrected, steady, 1e-3)

# A hidden slow process is nearly absent from discharge but stays in the sum
slow_tau, slow_current = 1e5, 0.1
k_slow = np.append(rates, 1 / slow_tau)
a_slow = np.append(amplitudes, slow_current / voltage)
c_slow, s_slow = integrate(reads, voltage, np.zeros_like(k_slow), k_slow, a_slow)
d_slow, _ = integrate(reads, 0.0, s_slow, k_slow, a_slow)
sum_slow = c_slow[t_read] + d_slow[t_read]
extra_sum = sum_slow - total[t_read]
extra_discharge = abs(d_slow[t_read] - discharge[t_read])
assert close(extra_sum, slow_current * np.exp(-(t_read + t_charge) / slow_tau),
             1e-4)
assert extra_discharge < 0.1 * extra_sum
_, _, corrected_slow = fit_and_correct(d_slow, sum_slow)
assert corrected_slow > steady + 0.5 * slow_current

# Charging 1 K warmer than discharging: branch rates are faster while charging,
# with the conductance held fixed
kT_eV = const.k * temperature / const.e
activation_eV = 1.0
speed = np.exp(activation_eV / kT_eV * (1 - temperature / (temperature + 1)))
c_warm, s_warm = integrate(reads, voltage, empty, speed=speed)
sum_warm = c_warm[t_read] + discharge[t_read] * 0
d_warm, _ = integrate([t_read], 0.0, s_warm)
sum_warm += d_warm[t_read]
warm_formula = (steady + (speed ** (1 - n) - 1) * absorption(t_read)
                + absorption(t_read + speed * t_charge))
assert close(sum_warm, warm_formula)
assert abs(sum_warm - total[t_read]) > 0.01 * steady

# Sizes of other neglected effects
drift_pA = voltage * capacitance * 3e-4 * (1 / 3600) * 1e12
offset_pA = 2 * 0.005
hop_x = const.e * field * 1e-9 / (2 * const.k * temperature)
hop_rate_change = np.cosh(hop_x) - 1
schottky_eV = np.sqrt(const.e * field / (4 * np.pi * eps))
poole_frenkel = np.exp(2 * schottky_eV / kT_eV)
breakdown_MV_cm = 3.0
richardson = (4 * np.pi * const.m_e * const.e * const.k**2 / const.h**3)
barrier_eV = kT_eV * np.log(richardson * temperature**2 / (sigma * field))
barrier_eV += schottky_eV
tunnel_exponent = (4 * np.sqrt(2 * const.m_e) * (barrier_eV * const.e) ** 1.5
                   / (3 * const.hbar * const.e * field))
scl_mobility = 8 * sigma * thickness**2 / (9 * eps * voltage) * 1e4
charge_life = eps / sigma


def pct(value):
    return 100 * (value / steady - 1)


print(f"Film thickness: {thickness*1e6:.0f} um; area: {area*1e4:.0f} cm2")
print(f"Relative permittivity: {eps_rel}; temperature: {temperature} K")
print(f"Conductivity: {sigma/100:.1e} S/cm; voltage: {voltage:.0f} V")
print(f"Field: {field*1e-8:.3f} MV/cm; capacitance: {capacitance*1e9:.3f} nF")
print(f"Absorption strength: {absorption_strength} 1/s; exponent n: {n}")
print(f"Absorption current at 1 s, I1: {I1:.1f} pA")
print(f"Steady conduction current: {steady:.3f} pA")
print(f"Charging time: {t_charge:.0f} s")
for t in reads:
    print(f"t={t:.0f} s: charging {charge[t]:.4f}, discharge {discharge[t]:.4f} pA")
    print(f"  aligned sum {total[t]:.4f} pA; tail {absorption(t+t_charge):.4f} pA")
    print(f"  error: raw {pct(charge[t]):.1f} %, sum {pct(total[t]):.1f} %")
print(f"Uncancelled absorption fraction at 600 s: {left_fraction:.4f}")
flat = 100 * (1 - total[t_read] / total[60.0])
print(f"Fall of aligned sum from 60 to 600 s: {flat:.1f} %")
print(f"Charging time for {100*target_error:.0f} % error at 600 s: "
      f"{t_needed:.4g} s = {t_needed/3600:.1f} h")
print(f"Single tau {tau:.0f} s: uncancelled fraction {left_one:.4f}")
print(f"Single tau: charging time for 5 % error {t_needed_one:.0f} s")
for t in (60.0, t_read):
    print(f"Discharge read {delay:.0f} s late, t={t:.0f} s: sum {late[t]:.4f} pA,"
          f" error {pct(late[t]):.1f} %")
print(f"Sum with 3 later discharge readings: {repeated:.4f} pA")
print(f"  error {pct(repeated):.1f} %; total time {t_read+4*t_charge:.0f} s")
print(f"Fit to discharge: n {n_fit:.4f}, I1 {I1_fit:.1f} pA")
print(f"Conduction after removing fitted tail: {corrected:.4f} pA")
print(f"Hidden slow process: {slow_current} pA, tau {slow_tau:.0e} s")
print(f"  adds to sum {extra_sum:.4f} pA, to discharge {extra_discharge:.4f} pA")
print(f"  fitted conduction then {corrected_slow:.4f} pA")
print(f"Charging 1 K warmer, activation {activation_eV} eV: rates x {speed:.3f}")
print(f"  change of aligned sum at 600 s, absorption only: {sum_warm-total[t_read]:.4f} pA")
print(f"Capacitance drift (3e-4 per K, 1 K/h): {drift_pA:.4f} pA")
print(f"Meter offset 0.005 pA enters the aligned sum twice (before any tail fit): {offset_pA:.3f} pA")
print(f"Hopping-rate change by field (1 nm hop, equal sites, symmetric barrier): {100*hop_rate_change:.2f} %")
print(f"Poole-Frenkel factor (one-dimensional, static permittivity), if it applies: {poole_frenkel:.1f}")
print(f"Field over rough breakdown field {breakdown_MV_cm} MV/cm: "
      f"{field*1e-8/breakdown_MV_cm:.4f}")
print(f"Barrier where free-electron Richardson law gives steady current (too high for a low-mobility polymer): {barrier_eV:.2f} eV")
print(f"Tunnelling exponent at that barrier: {tunnel_exponent:.0f}")
print(f"Mobility where steady-state space-charge-limited current (not reached in the one-hour charge) equals steady conduction: "
      f"{scl_mobility:.1e} cm2/Vs")
print(f"Dielectric relaxation time: {charge_life:.3g} s = "
      f"{charge_life/3600:.0f} h")
print("verified")
```

Output:

```
Film thickness: 25 um; area: 10 cm2
Relative permittivity: 3.2; temperature: 298.15 K
Conductivity: 1.0e-18 S/cm; voltage: 100 V
Field: 0.040 MV/cm; capacitance: 1.133 nF
Absorption strength: 0.002 1/s; exponent n: 0.8
Absorption current at 1 s, I1: 226.7 pA
Steady conduction current: 0.400 pA
Charging time: 3600 s
t=60 s: charging 8.9678, discharge -8.2482 pA
  aligned sum 0.7196 pA; tail 0.3196 pA
  error: raw 2141.9 %, sum 79.9 %
t=600 s: charging 1.7579, discharge -1.0716 pA
  aligned sum 0.6863 pA; tail 0.2863 pA
  error: raw 339.5 %, sum 71.6 %
t=3600 s: charging 0.7239, discharge -0.1378 pA
  aligned sum 0.5860 pA; tail 0.1860 pA
  error: raw 81.0 %, sum 46.5 %
Uncancelled absorption fraction at 600 s: 0.2108
Fall of aligned sum from 60 to 600 s: 4.6 %
Charging time for 5 % error at 600 s: 1.163e+05 s = 32.3 h
Single tau 1800 s: uncancelled fraction 0.1353
Single tau: charging time for 5 % error 7592 s
Discharge read 10 s late, t=60 s: sum 1.7129 pA, error 328.2 %
Discharge read 10 s late, t=600 s: sum 0.7036 pA, error 75.9 %
Sum with 3 later discharge readings: 0.5034 pA
  error 25.8 %; total time 15000 s
Fit to discharge: n 0.8000, I1 226.7 pA
Conduction after removing fitted tail: 0.4000 pA
Hidden slow process: 0.1 pA, tau 1e+05 s
  adds to sum 0.0959 pA, to discharge 0.0035 pA
  fitted conduction then 0.4865 pA
Charging 1 K warmer, activation 1.0 eV: rates x 1.139
  change of aligned sum at 600 s, absorption only: 0.0112 pA
Capacitance drift (3e-4 per K, 1 K/h): 0.0094 pA
Meter offset 0.005 pA enters the aligned sum twice (before any tail fit): 0.010 pA
Hopping-rate change by field (1 nm hop, equal sites, symmetric barrier): 0.30 %
Poole-Frenkel factor (one-dimensional, static permittivity), if it applies: 27.2
Field over rough breakdown field 3.0 MV/cm: 0.0133
Barrier where free-electron Richardson law gives steady current (too high for a low-mobility polymer): 1.25 eV
Tunnelling exponent at that barrier: 2389
Mobility where steady-state space-charge-limited current (not reached in the one-hour charge) equals steady conduction: 2.0e-13 cm2/Vs
Dielectric relaxation time: 2.83e+05 s = 79 h
verified
```
